# Knudsen Diffusivity of a Long Tube from Its Free-Molecular Conductance: verification in Python

```python
"""Knudsen diffusivity of a long circular tube: D_K = d * vbar / 3.

d = tube diameter, L = length, vbar = mean thermal speed, n = number density.
Equivalent conductance: C = pi d^3 vbar / (12 L); transmission W -> 4 d / (3 L).
Walls re-emit by the cosine law; molecules do not collide with each other.
Tests use d = 1 and vbar = 1; the example uses SI values and prints lab units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_toeplitz

rng = np.random.default_rng(12345)


def gauss(low, high, count):
    """Gauss-Legendre nodes and weights on [low, high]."""
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def section_current():
    """Current through a section for unit wall-density gradient (magnitude)."""
    r, wr = gauss(0, 0.5, 200)
    phi = (np.arange(400) + 0.5) * 2 * np.pi / 400
    theta, wt = gauss(0, np.pi, 24)
    R, P = np.meshgrid(r, phi, indexing="ij")
    in_plane = R * np.cos(P) + np.sqrt(0.25 - (R * np.sin(P))**2)
    total = 0.0
    for angle, weight in zip(theta, wt):
        origin_shift = in_plane / np.tan(angle)
        ray_sum = (origin_shift * np.cos(angle) * np.sin(angle)).sum(axis=1)
        total += weight * np.sum(wr * r * ray_sum) * 2 * np.pi / 400
    return total * 2 * np.pi / (4 * np.pi)


def flight_moments():
    """Mean square axial step and mean chord for cosine emission from the wall."""
    theta, wt = gauss(0, np.pi, 60)
    phi, wp = gauss(-np.pi / 2, np.pi / 2, 60)
    T, P = np.meshgrid(theta, phi, indexing="ij")
    probability = np.outer(wt, wp) * np.sin(T)**2 * np.cos(P) / np.pi
    chord = np.cos(P) / np.sin(T)
    return (np.sum(probability * (chord * np.cos(T))**2),
            np.sum(probability * chord))


def traced_current(diffuse_fraction, count=400000):
    """Section current by tracing rays back through specular reflections."""
    radius = 0.5 * np.sqrt(rng.random(count))
    angle = 2 * np.pi * rng.random(count)
    point = np.stack([radius * np.cos(angle), radius * np.sin(angle)], axis=1)
    angle = 2 * np.pi * rng.random(count)
    heading = np.stack([np.cos(angle), np.sin(angle)], axis=1)
    theta = np.pi * rng.random(count)
    path = np.zeros(count)
    active = np.arange(count)
    while active.size:
        p, e = point[active], heading[active]
        along = np.sum(p * e, axis=1)
        gap = np.maximum(0.25 - np.sum(p * p, axis=1), 0)
        step = -along + np.sqrt(along**2 + gap)
        path[active] += step
        p = p + step[:, None] * e
        normal = p / np.linalg.norm(p, axis=1)[:, None]
        e = e - 2 * np.sum(e * normal, axis=1)[:, None] * normal
        point[active], heading[active] = 0.5 * normal, e
        active = active[rng.random(active.size) > diffuse_fraction]
    sample = path / np.tan(theta) * np.cos(theta) * np.sin(theta)
    area, angle_range = np.pi / 4, 2 * np.pi * np.pi
    return area * angle_range * sample.mean() / (4 * np.pi)


def disc_view(distance):
    """View factor between equal coaxial discs, distance in diameters."""
    return 1 / (distance + np.sqrt(1 + distance**2))**2


def zone_tube(aspect, loss, cells):
    """Return far-end probability, near-end probability, wall density profile."""
    h = aspect / cells
    view = disc_view(h * np.arange(cells + 1))
    from_disc = view[:-1] - view[1:]
    exchange = np.empty(cells)
    exchange[0] = 1 - (1 - view[1]) / (2 * h)
    exchange[1:] = (view[2:] - 2 * view[1:-1] + view[:-2]) / (4 * h)
    column = -(1 - loss) * exchange
    column[0] += 1
    hits = solve_toeplitz(column, from_disc)
    to_disc = from_disc / (4 * h)
    through = view[-1] + (1 - loss) * hits @ to_disc[::-1]
    back = (1 - loss) * hits @ to_disc
    return through, back, hits / (4 * h)


def delivered(aspect, loss=0.0, react=1.0, per_diameter=10):
    """Fraction of entering molecules consumed at the far end (bottom).

    Molecules not consumed there are re-emitted uniformly over the bottom.
    Two grids are combined to remove the error quadratic in cell size.
    """
    values = []
    for density in (per_diameter, 2 * per_diameter):
        through, back, _ = zone_tube(aspect, loss, int(aspect * density))
        values.append(through * react / (1 - (1 - react) * back))
    return (4 * values[1] - values[0]) / 3


def cosine_directions(normal, tangent):
    """Random directions with cosine distribution about each normal."""
    u, beta = rng.random(len(normal)), 2 * np.pi * rng.random(len(normal))
    second = np.cross(normal, tangent)
    side = np.cos(beta)[:, None] * tangent + np.sin(beta)[:, None] * second
    return np.sqrt(u)[:, None] * normal + np.sqrt(1 - u)[:, None] * side


def particle_delivery(aspect, loss, react, count):
    """Same quantity as delivered(), by three-dimensional particle tracing."""
    radius, angle = 0.5 * np.sqrt(rng.random(count)), 2 * np.pi * rng.random(count)
    pos = np.stack([radius * np.cos(angle), radius * np.sin(angle),
                    np.zeros(count)], axis=1)
    way = cosine_directions(np.tile([0., 0., 1.], (count, 1)),
                            np.tile([1., 0., 0.], (count, 1)))
    consumed = 0
    while len(pos):
        a = np.maximum(way[:, 0]**2 + way[:, 1]**2, 1e-30)
        b = pos[:, 0] * way[:, 0] + pos[:, 1] * way[:, 1]
        gap = np.maximum(0.25 - pos[:, 0]**2 - pos[:, 1]**2, 0)
        time = (-b + np.sqrt(b * b + a * gap)) / a
        z_wall = pos[:, 2] + time * way[:, 2]
        bottom = z_wall >= aspect
        time[bottom] = (aspect - pos[bottom, 2]) / way[bottom, 2]
        pos = pos + time[:, None] * way
        pos[bottom, 2] = aspect
        draw = rng.random(len(pos))
        eaten = bottom & (draw < react)
        consumed += eaten.sum()
        keep = (z_wall > 0) & ~eaten & (bottom | (draw >= loss))
        pos, bottom = pos[keep], bottom[keep]
        normal, tangent = np.zeros_like(pos), np.zeros_like(pos)
        wall = ~bottom
        size = np.hypot(pos[wall, 0], pos[wall, 1])
        normal[wall, 0] = -pos[wall, 0] / size
        normal[wall, 1] = -pos[wall, 1] / size
        tangent[wall, 2] = 1
        normal[bottom, 2] = -1
        tangent[bottom, 0] = 1
        way = cosine_directions(normal, tangent)
    return consumed / count


# Maxwell averages in units where kT/m = 1
speed_pdf = lambda v: np.sqrt(2 / np.pi) * v**2 * np.exp(-v * v / 2)
mean_speed = quad(lambda v: v * speed_pdf(v), 0, np.inf)[0]
one_sided = quad(lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi),
                 0, np.inf)[0]
inverse_speed = quad(lambda v: speed_pdf(v), 0, np.inf)[0] / mean_speed
assert abs(mean_speed - np.sqrt(8 / np.pi)) < 1e-8
assert abs(one_sided - mean_speed / 4) < 1e-8

# Current for a linear wall density, and the random-flight route
current = section_current()
assert abs(current / (np.pi / 12) - 1) < 1e-3
step_square, mean_chord = flight_moments()
flight_D = step_square / (2 * mean_chord * inverse_speed * mean_speed)
assert abs(step_square - 2 / 3) < 1e-6 and abs(mean_chord - 1) < 1e-6
assert abs(flight_D - 1 / 3) < 1e-6

# Partly specular walls; tolerance is about six sampling errors
specular_ratio = traced_current(0.8) / current
assert abs(specular_ratio / ((2 - 0.8) / 0.8) - 1) < 0.012

# Zone solver against particle tracing, four sampling errors plus 0.0005
# for the uniform re-emission assumed at a reactive bottom
pairs = []
for loss, react in ((0.0, 1.0), (0.02, 0.1)):
    count = 300000
    zone = delivered(5, loss, react)
    particle = particle_delivery(5, loss, react, count)
    sigma = np.sqrt(zone * (1 - zone) / count)
    assert abs(zone - particle) < 4 * sigma + 5e-4
    pairs.append((zone, particle))
assert abs(delivered(50) / delivered(50, per_diameter=20) - 1) < 3e-4

# Approach to the long-tube law
aspects = (10, 50, 200, 400)
W = {x: delivered(x) for x in aspects}
ratios = [W[x] * 3 * x / 4 for x in aspects]
assert all(np.diff(ratios) > 0) and 0.985 < ratios[-1] < 1
added_resistance = (1 / W[400] - 1 / W[200]) / 200
assert abs(added_resistance / 0.75 - 1) < 3e-3

# Local current over local gradient, middle of a tube with L/d = 400;
# one grid without extrapolation, so the fourth decimal is not converged
through, back, profile = zone_tube(400, 0.0, 8000)
assert abs(through + back - 1) < 1e-8
slope = (profile[3600] - profile[4400]) / (800 * 400 / 8000)
local_D = through / (4 * slope)
assert abs(local_D * 3 - 1) < 5e-3

# Weak sidewall loss against the diffusion result x / sinh x
test_loss = 2e-6
x_loss = 400 * np.sqrt(3 * test_loss)
loss_zone = delivered(400, test_loss) / W[400]
loss_diffusion = x_loss / np.sinh(x_loss)
assert abs(loss_zone - loss_diffusion) < 5e-3

# Example: fluorine atoms in a contact hole, rough typical conditions
diameter, length, temperature = 100e-9, 5e-6, 350.0
total_mTorr, fluorine_mTorr = 20.0, 2.0
mass = 18.998 * const.atomic_mass
mTorr = const.torr * 1e-3
kT = const.k * temperature
vbar = np.sqrt(8 * kT / (np.pi * mass))
D_K = diameter * vbar / 3
area = np.pi * diameter**2 / 4
conductance = D_K * area / length
density = fluorine_mTorr * mTorr / kT
mouth_flux = density * vbar / 4
aspect = length / diameter
W_long = 4 / (3 * aspect)
W_hole = delivered(aspect)
collision_diameter = 0.4e-9
free_path = kT / (np.sqrt(2) * np.pi * collision_diameter**2
                  * total_mTorr * mTorr)
side_loss, bottom_react, diffuse = 1e-4, 0.1, 0.9
x_hole = aspect * np.sqrt(3 * side_loss)
crossing_time = length**2 / (2 * D_K)
assert free_path > 100 * diameter

print("TESTS (d = 1, vbar = 1)")
print(f"section current / gradient, quadrature: {current:.5f}")
print(f"pi/12: {np.pi / 12:.5f}")
print(f"mean square axial step: {step_square:.5f} d^2")
print(f"mean chord: {mean_chord:.5f} d")
print(f"D from random flights: {flight_D:.5f} d vbar")
print(f"D ratio, 80% diffuse wall, traced: {specular_ratio:.3f}")
print(f"D ratio, 80% diffuse wall, formula: {(2 - 0.8) / 0.8:.3f}")
print(f"L/d=5, W: zone {pairs[0][0]:.4f}, particles {pairs[0][1]:.4f}")
print("L/d=5, side loss 0.02, bottom reaction 0.1:")
print(f"  zone {pairs[1][0]:.4f}, particles {pairs[1][1]:.4f}")
for x, ratio in zip(aspects, ratios):
    print(f"L/d={x}: W = {W[x]:.6f}, W/(4d/3L) = {ratio:.4f}")
print(f"added 1/W per diameter, L/d 200 to 400: {added_resistance:.5f}")
print(f"local D at middle, L/d=400, single grid: {local_D:.5f} d vbar")
print(f"side loss {test_loss:.0e}, L/d=400, bottom flux ratio:")
print(f"  zone {loss_zone:.4f}, x/sinh x {loss_diffusion:.4f}")
print("EXAMPLE: F atoms in an oxide contact hole")
print(f"diameter: {diameter * 1e9:.0f} nm")
print(f"length: {length * 1e6:.1f} um, L/d = {aspect:.0f}")
print(f"temperature: {temperature:.0f} K")
print(f"total pressure: {total_mTorr:.0f} mTorr")
print(f"F partial pressure: {fluorine_mTorr:.0f} mTorr")
print(f"F atom mass: {mass:.4e} kg")
print(f"mean speed: {vbar:.1f} m/s")
print(f"D_K: {D_K * 1e4:.4f} cm^2/s = {D_K:.3e} m^2/s")
print(f"conductance, long-tube law: {conductance * 1e6:.3e} cm^3/s")
print(f"F density at mouth: {density * 1e-6:.3e} cm^-3")
print(f"F flux at mouth: {mouth_flux * 1e-4:.3e} cm^-2 s^-1")
print(f"W, long-tube law: {W_long:.5f}")
print(f"W, finite tube: {W_hole:.5f}")
print(f"bottom flux, long-tube law: {mouth_flux * W_long * 1e-4:.3e} cm^-2 s^-1")
print(f"bottom flux, finite tube: {mouth_flux * W_hole * 1e-4:.3e} cm^-2 s^-1")
print("NEGLECTED EFFECTS")
print(f"long-tube law too high by: {100 * (W_long / W_hole - 1):.1f} %")
print(f"collision diameter assumed: {collision_diameter * 1e9:.1f} nm")
print(f"mean free path: {free_path * 1e3:.2f} mm")
print(f"mean free path / diameter: {free_path / diameter:.2e}")
print(f"time L^2/(2 D_K): {crossing_time * 1e6:.3f} us")
print(f"path flown in that time: {vbar * crossing_time * 1e3:.3f} mm")
print(f"D factor for diffuse fraction {diffuse}: {(2 - diffuse) / diffuse:.3f}")
print(f"side loss {side_loss:.0e}: decay length "
      f"{diameter / np.sqrt(3 * side_loss) * 1e6:.2f} um")
print(f"  bottom flux ratio, zone: {delivered(aspect, side_loss) / W_hole:.4f}")
print(f"  bottom flux ratio, x/sinh x: {x_hole / np.sinh(x_hole):.4f}")
print(f"bottom reaction {bottom_react}: consumed flux ratio "
      f"{delivered(aspect, 0.0, bottom_react) / W_hole:.4f}")
print("tests ok")
```

Running it gives:

```
TESTS (d = 1, vbar = 1)
section current / gradient, quadrature: 0.26180
pi/12: 0.26180
mean square axial step: 0.66667 d^2
mean chord: 1.00000 d
D from random flights: 0.33333 d vbar
D ratio, 80% diffuse wall, traced: 1.501
D ratio, 80% diffuse wall, formula: 1.500
L/d=5, W: zone 0.1909, particles 0.1918
L/d=5, side loss 0.02, bottom reaction 0.1:
  zone 0.0366, particles 0.0361
L/d=10: W = 0.109321, W/(4d/3L) = 0.8199
L/d=50: W = 0.025276, W/(4d/3L) = 0.9479
L/d=200: W = 0.006560, W/(4d/3L) = 0.9840
L/d=400: W = 0.003304, W/(4d/3L) = 0.9913
added 1/W per diameter, L/d 200 to 400: 0.75096
local D at middle, L/d=400, single grid: 0.33292 d vbar
side loss 2e-06, L/d=400, bottom flux ratio:
  zone 0.8544, x/sinh x 0.8563
EXAMPLE: F atoms in an oxide contact hole
diameter: 100 nm
length: 5.0 um, L/d = 50
temperature: 350 K
total pressure: 20 mTorr
F partial pressure: 2 mTorr
F atom mass: 3.1547e-26 kg
mean speed: 624.6 m/s
D_K: 0.2082 cm^2/s = 2.082e-05 m^2/s
conductance, long-tube law: 3.270e-08 cm^3/s
F density at mouth: 5.518e+13 cm^-3
F flux at mouth: 8.616e+17 cm^-2 s^-1
W, long-tube law: 0.02667
W, finite tube: 0.02528
bottom flux, long-tube law: 2.298e+16 cm^-2 s^-1
bottom flux, finite tube: 2.178e+16 cm^-2 s^-1
NEGLECTED EFFECTS
long-tube law too high by: 5.5 %
collision diameter assumed: 0.4 nm
mean free path: 2.55 mm
mean free path / diameter: 2.55e+04
time L^2/(2 D_K): 0.600 us
path flown in that time: 0.375 mm
D factor for diffuse fraction 0.9: 1.222
side loss 1e-04: decay length 5.77 um
  bottom flux ratio, zone: 0.8760
  bottom flux ratio, x/sinh x: 0.8851
bottom reaction 0.1: consumed flux ratio 0.8147
tests ok
```
